# Six pi electrons and equal bonds in a beta-diketonate chelate: test program

```python
"""Result under test: an open O-C-C-C-O pi chain with six electrons has pairwise
equal bonds and NO response to a flux through the chelate ring. Hence these two
features do not prove aromaticity.
Symbols: a_o = oxygen site energy (carbon = 0), t_co, t_cc = hoppings (h = -t),
p = bond order, g = -dt/dr, k_sigma = bond stiffness, phi = loop phase,
E_cyc = [E(phi=pi) - E(phi=0)]/2 = closure energy. Energies in eV, lengths in
angstrom, except inside the ab initio optimisation (hartree, bohr)."""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize
from pyscf import gto, scf

a_o, t_co, t_cc = -2.5, 2.5, 2.5
g, k_sigma = 4.0, 40.0
e_metal, t_metal = 2.0, 1.0


def chain(hops=(t_co, t_cc, t_cc, t_co), ends=(a_o, a_o)):
    h = np.diag([ends[0], 0, 0, 0, ends[1]]).astype(complex)
    for j, t in enumerate(hops):
        h[j, j + 1] = -t
        h[j + 1, j] = -np.conj(t)
    return h


def energy(h):
    return 2 * np.linalg.eigvalsh(h)[:3].sum()


def bond_matrix(h):
    c = np.linalg.eigh(h)[1][:, :3]
    return 2 * (c @ c.conj().T).real


def closure(build):
    return (energy(build(np.pi)) - energy(build(0.0))) / 2


# --- Levels, bond orders and delocalisation of the open chain
h0 = chain()
eps, orb = np.linalg.eigh(h0.real)
root = np.sqrt(a_o**2 / 4 + t_co**2)
even = np.roots([1, -a_o, -2 * t_cc**2 - t_co**2, 2 * a_o * t_cc**2])
formula_levels = np.sort(np.r_[even.real, a_o / 2 - root, a_o / 2 + root])
assert np.allclose(eps, formula_levels, atol=1e-9)
parity = np.sign(orb[0] * orb[4])
p = bond_matrix(h0)
assert abs(p[0, 1] - p[3, 4]) < 1e-12 and abs(p[1, 2] - p[2, 3]) < 1e-12
p_uneven = bond_matrix(chain(ends=(a_o - 1, a_o + 1)))
assert abs(p_uneven[0, 1] - p_uneven[3, 4]) > 0.01
# Localised enolate: lone pair on O1, double bonds C2=C3 and C4=O5
e_local = energy_local = 2 * a_o + 2 * np.linalg.eigvalsh(
    np.array([[0, -t_cc], [-t_cc, 0]]))[0] + 2 * np.linalg.eigvalsh(
    np.array([[0, -t_co], [-t_co, a_o]]))[0]
e_open = energy(h0)
assert e_open < e_local

# --- Stability of equal bonds against alternation
modes = np.array([[1, 0, 0, -1], [0, 1, -1, 0]]) / np.sqrt(2)


def stretched(u):
    return chain(np.array([t_co, t_cc, t_cc, t_co]) - g * np.asarray(u))


v = [orb.T @ (stretched(m) - h0).real @ orb for m in modes]
response = np.array([[4 * sum(x[i, b] * y[b, i] / (eps[b] - eps[i])
                     for i in range(3) for b in (3, 4)) for y in v] for x in v])
k_values, k_vectors = np.linalg.eigh(response)
k_min = k_values[-1]
soft = k_vectors[:, -1] @ modes
d = 1e-3
k_fd = -(energy(stretched(d * soft)) + energy(stretched(-d * soft))
         - 2 * e_open) / d**2
assert abs(k_fd / k_min - 1) < 1e-3
assert k_sigma > k_min
force = 2 * g * np.array([p[j, j + 1] for j in range(4)])


def total(u):
    return energy(stretched(u)) + k_sigma * np.dot(u, u) / 2 - force @ u


relaxed = minimize(total, [0.08, -0.08, 0.08, -0.08], method="BFGS").x
assert np.max(np.abs(relaxed)) < 1e-4

# --- Flux: phases on an open chain versus a really closed loop
phases = np.exp(1j * np.array([0.7, -1.9, 2.3, 0.4]))
open_shift = energy(chain(np.array([t_co, t_cc, t_cc, t_co]) * phases)) - e_open
assert abs(open_shift) < 1e-11


def with_metal(to_o1, to_o5, phi):
    n = len(to_o1)
    h = np.zeros((5 + n, 5 + n), complex)
    h[:5, :5] = h0
    h[5:, 5:] = e_metal * np.eye(n)
    h[0, 5:] = -np.asarray(to_o1)
    h[4, 5:] = -np.asarray(to_o5) * np.exp(1j * phi)
    h[5:, :5] = h[:5, 5:].conj().T
    return h


def d_closure(angle, t):
    half = np.radians(angle) / 2
    one = t * np.array([np.cos(half), np.sin(half)])
    five = t * np.array([np.cos(half), -np.sin(half)])
    return closure(lambda phi: with_metal(one, five, phi))


def p_closure(t):
    return closure(lambda phi: with_metal([t], [t], phi))


det = [np.linalg.det(0.7 * np.eye(6) - with_metal([t_metal], [t_metal], f)).real
       for f in (0.0, np.pi)]
assert np.isclose(det[1] - det[0], 4 * (t_co * t_cc * t_metal)**2, rtol=1e-9)
loop_sum = sum(parity[k] * orb[0, k]**2 / (e_metal - eps[k]) for k in range(3))
t_weak = 0.05
for angle in (60, 75, 110):
    second_order = 4 * t_weak**2 * np.cos(np.radians(angle)) * loop_sum
    assert np.isclose(d_closure(angle, t_weak), second_order, rtol=0.02)
assert np.isclose(p_closure(t_weak), 4 * t_weak**2 * loop_sum, rtol=0.02)
d90, d75, pz = d_closure(90, t_metal), d_closure(75, t_metal), p_closure(t_metal)
assert abs(d90) < 1e-11 and abs(d75) > 1e-4 and abs(pz) > abs(d75)


def benzene(phi):
    h = np.zeros((6, 6), complex)
    for j in range(6):
        factor = np.exp(1j * phi) if j == 5 else 1
        h[j, (j + 1) % 6] = -t_cc * factor
        h[(j + 1) % 6, j] = -t_cc * np.conj(factor)
    return h


e_benzene = closure(benzene)
assert np.isclose(e_benzene, (4 - 2 * np.sqrt(3)) * t_cc)

# --- Direct O...O coupling scaled by overlaps of minimal-basis p-pi orbitals
# Minimal-basis tails decay too fast at this distance, so t_oo and e_oo come out
# far too small. Better orbitals give t_oo of roughly 0.05-0.15 eV and E_cyc of
# roughly 0.02-0.06 eV, comparable with the d-pi path at 75 deg.
def pi_overlap(atom, distance):
    pair = gto.M(atom=[(atom, (0, 0, 0)), (atom, (distance, 0, 0))],
                 basis="sto-3g", verbose=0)
    i, j = pair.search_ao_label("2pz")
    return pair.intor("int1e_ovlp")[i, j]


sites = np.array([[-1.38, -0.07], [-1.22, 1.20], [0, 1.886],
                  [1.22, 1.20], [1.38, -0.07]])
distances = np.linalg.norm(sites[:, None] - sites[None], axis=2)
s_oo, s_cc = pi_overlap("O", distances[0, 4]), pi_overlap("C", distances[1, 2])
t_oo = t_cc * s_oo / s_cc


def direct_loop(phi):
    h = h0.copy()
    h[0, 4] = -t_oo * np.exp(1j * phi)
    h[4, 0] = np.conj(h[0, 4])
    return h


e_oo = closure(direct_loop)
assert abs(e_oo - 2 * t_oo * p[0, 4]) < 1e-5

# --- Pariser-Parr-Pople model, all determinants (repulsion included)
u_site = np.array([15.0, 11.0, 11.0, 11.0, 15.0])
a_ppp = -5.0
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10
radius = 2 * coulomb / (u_site[:, None] + u_site[None])
v_inter = coulomb / np.sqrt(distances**2 + radius**2)
np.fill_diagonal(v_inter, 0)


def one_body(h, count):
    strings = list(combinations(range(5), count))
    place = {s: i for i, s in enumerate(strings)}
    out = np.zeros((len(strings), len(strings)), complex)
    for s in strings:
        for q in s:
            rest = [x for x in s if x != q]
            for r in range(5):
                if r not in rest and h[r, q] != 0:
                    sign = (-1)**(s.index(q) + sum(x < r for x in rest))
                    out[place[tuple(sorted(rest + [r]))], place[s]] += sign * h[r, q]
    occ = np.array([[x in s for x in range(5)] for s in strings], float)
    return out, occ


def many_body(h, up=3, down=3, repulsion=1.0):
    t_up, n_up = one_body(h, up)
    t_dn, n_dn = one_body(h, down)
    charge = n_up[:, None] + n_dn[None] - 1
    diagonal = (np.einsum("abi,ij,abj->ab", charge, v_inter, charge) / 2
                + np.einsum("ai,i,bi->ab", n_up, u_site, n_dn))
    full = (np.kron(t_up, np.eye(len(n_dn))) + np.kron(np.eye(len(n_up)), t_dn)
            + repulsion * np.diag(diagonal.ravel()))
    return np.linalg.eigh(full)


assert abs(many_body(h0, repulsion=0)[0][0] - e_open) < 1e-9
h_ppp = chain(ends=(a_ppp, a_ppp))
levels_ppp, states_ppp = many_body(h_ppp)
assert levels_ppp[1] - levels_ppp[0] > 0.1
assert many_body(h_ppp, 4, 2)[0][0] > levels_ppp[0] + 0.1
ground = states_ppp[:, 0]


def ppp_bond(i, j):
    link = np.zeros((5, 5))
    link[i, j] = link[j, i] = 1
    single = one_body(link, 3)[0]
    op = np.kron(single, np.eye(10)) + np.kron(np.eye(10), single)
    return (ground.conj() @ op @ ground).real / 2


p_ppp = [ppp_bond(j, j + 1) for j in range(4)]
assert abs(p_ppp[0] - p_ppp[3]) < 1e-9 and abs(p_ppp[1] - p_ppp[2]) < 1e-9
h_phase = chain(np.array([t_co, t_cc, t_cc, t_co]) * phases, (a_ppp, a_ppp))
ppp_shift = many_body(h_phase)[0][0] - levels_ppp[0]
assert abs(ppp_shift) < 1e-9
# Control: a deliberately closed loop must respond in the same solver
closed = []
for factor in (1, -1):
    h_closed = h_ppp.copy()
    h_closed[0, 4] = h_closed[4, 0] = -factor * 1.0
    closed.append(many_body(h_closed)[0][0])
ppp_control = (closed[1] - closed[0]) / 2
assert abs(ppp_control) > 1e-3

# --- Real metal-free anion: extended malonaldehyde anion, alternating start
symbols = ["O", "C", "C", "C", "O", "H", "H", "H"]
bohr = const.physical_constants["Bohr radius"][0] * 1e10


def extended(cc_left, co_left, cc_right, co_right):
    c = np.sqrt(3) / 2
    c2 = cc_left * np.array([-c, -0.5])
    c4 = cc_right * np.array([c, -0.5])
    o1 = c2 + co_left * np.array([-c, 0.5])
    o5 = c4 + co_right * np.array([c, 0.5])
    down = np.array([0, -1.10])
    return np.array([o1, c2, [0, 0], c4, o5, c2 + down, c4 + down, [0, 1.09]])


def anion(xy_bohr, basis):
    xyz = np.c_[np.reshape(xy_bohr, (8, 2)), np.zeros(8)]
    return gto.M(atom=list(zip(symbols, xyz.tolist())), unit="Bohr",
                 charge=-1, basis=basis, verbose=0)


start = (1.46, 1.22, 1.36, 1.34)
x_start = (extended(*start) / bohr).ravel()
mean_field = scf.RHF(anion(x_start, "sto-3g"))
mean_field.conv_tol = 1e-10
scanner = mean_field.nuc_grad_method().as_scanner()


def energy_gradient(x):
    value, gradient = scanner(anion(x, "sto-3g"))
    return value, gradient[:, :2].ravel()


fit = minimize(energy_gradient, x_start, jac=True, method="BFGS",
               options={"gtol": 3e-4, "maxiter": 45})
assert np.max(np.abs(fit.jac)) < 1e-3
xy = fit.x.reshape(8, 2) * bohr
lengths = [np.linalg.norm(xy[j + 1] - xy[j]) for j in range(4)]
oo_extended = np.linalg.norm(xy[4] - xy[0])
assert abs(lengths[0] - lengths[3]) < 0.005
assert abs(lengths[1] - lengths[2]) < 0.005
assert oo_extended > 4
final = scf.RHF(anion(fit.x, "sto-3g")).run()
pz_index = final.mol.search_ao_label("2pz")
occupied = final.mo_coeff[:, final.mo_occ > 0]
pi_count = 2 * int(np.sum(np.sum(occupied[pz_index]**2, axis=0) > 1e-6))
assert pi_count == 6
co, cc = (lengths[0] + lengths[3]) / 2, (lengths[1] + lengths[2]) / 2
shift = 0.04
hartree = const.physical_constants["Hartree energy in eV"][0]
trial = [scf.RHF(anion((extended(cc + s, co - s, cc - s, co + s) / bohr).ravel(),
                      "6-31+g")).run() for s in (0.0, shift)]
assert all(m.converged for m in trial)
alternation_cost = (trial[1].e_tot - trial[0].e_tot) * hartree
assert alternation_cost > 0
temperature = 450.0
thermal = const.k * temperature / const.e
assert eps[3] - eps[2] > 10 * thermal

print(f"Inputs: a_O {a_o:.1f}, t_CO {t_co:.1f}, t_CC {t_cc:.1f} eV")
print("Open-chain levels (eV):", " ".join(f"{x:.3f}" for x in eps))
print("Mirror parity of levels:", " ".join(f"{x:+.0f}" for x in parity))
print("Site populations O1..O5:", " ".join(f"{x:.3f}" for x in np.diag(p)))
print("Bond orders 12,23,34,45:",
      " ".join(f"{p[j, j + 1]:.4f}" for j in range(4)))
print("Same, O energies shifted -1,+1 eV:",
      " ".join(f"{p_uneven[j, j + 1]:.4f}" for j in range(4)))
print(f"Pi energy, open chain: {e_open:.3f} eV")
print(f"Pi energy, localised enolate: {e_local:.3f} eV")
print(f"Open-chain delocalisation gain: {e_local - e_open:.3f} eV")
print(f"Hopping slope g: {g:.1f} eV/angstrom")
print(f"Sigma stiffness: {k_sigma:.1f} eV/angstrom^2")
print(f"Stiffness threshold: {k_min:.2f} eV/angstrom^2")
print(f"Threshold by finite difference: {k_fd:.2f} eV/angstrom^2")
print(f"Largest bond shift after relaxation: {max(abs(relaxed)):.1e} angstrom")
print(f"Open-chain energy change with phases: {abs(open_shift):.1e} eV")
print(f"Benzene-like ring E_cyc: {e_benzene:.3f} eV")
print(f"Metal orbital energy {e_metal:.1f} eV, coupling {t_metal:.1f} eV")
print(f"Two d-pi orbitals, 90 deg, E_cyc: {abs(d90):.1e} eV (magnitude)")
print(f"Two d-pi orbitals, 75 deg, E_cyc: {d75:.4f} eV")
print(f"Single p_z acceptor, E_cyc: {pz:.4f} eV")
print(f"Parity sum for metal loop: {loop_sum:.5f} 1/eV")
print(f"Chelate O...O distance: {distances[0, 4]:.2f} angstrom")
print(f"Pi overlaps O...O, C-C: {s_oo:.5f}, {s_cc:.4f}")
print(f"Minimal-basis t_OO (far too small): {t_oo:.4f} eV; p15: {p[0, 4]:.4f}")
print(f"Direct O...O E_cyc from this t_OO (far too small): {e_oo:.5f} eV")
print(f"PPP inputs: U_O {u_site[0]:.1f}, U_C {u_site[1]:.1f}, a_O {a_ppp:.1f} eV")
print("PPP bond orders:", " ".join(f"{x:.4f}" for x in p_ppp))
print(f"PPP open-chain phase response: {abs(ppp_shift):.1e} eV")
print(f"PPP control, closure coupling 1 eV, E_cyc: {ppp_control:.4f} eV")
print("Anion start CO,CC,CC,CO (angstrom):",
      f"{start[1]:.2f} {start[0]:.2f} {start[2]:.2f} {start[3]:.2f}")
print("RHF/STO-3G relaxed (angstrom):", " ".join(f"{x:.3f}" for x in lengths))
print(f"Extended anion O...O distance: {oo_extended:.2f} angstrom")
print(f"Extended anion pi electrons: {pi_count}")
print(f"RHF/6-31+G cost of {shift:.2f} angstrom alternation:",
      f"{alternation_cost:.4f} eV")
print(f"Thermal energy at {temperature:.0f} K: {thermal:.4f} eV")
print(f"Open-chain pi gap: {eps[3] - eps[2]:.3f} eV")
print("OK")
```

Printed output:

```
Inputs: a_O -2.5, t_CO 2.5, t_CC 2.5 eV
Open-chain levels (eV): -5.000 -4.045 -1.545 1.545 4.045
Mirror parity of levels: +1 -1 +1 -1 +1
Site populations O1..O5: 1.647 0.753 1.200 0.753 1.647
Bond orders 12,23,34,45: 0.6472 0.6472 0.6472 0.6472
Same, O energies shifted -1,+1 eV: 0.5314 0.7251 0.5679 0.7618
Pi energy, open chain: -21.180 eV
Pi energy, localised enolate: -18.090 eV
Open-chain delocalisation gain: 3.090 eV
Hopping slope g: 4.0 eV/angstrom
Sigma stiffness: 40.0 eV/angstrom^2
Stiffness threshold: 14.04 eV/angstrom^2
Threshold by finite difference: 14.04 eV/angstrom^2
Largest bond shift after relaxation: 8.2e-09 angstrom
Open-chain energy change with phases: 0.0e+00 eV
Benzene-like ring E_cyc: 1.340 eV
Metal orbital energy 2.0 eV, coupling 1.0 eV
Two d-pi orbitals, 90 deg, E_cyc: 0.0e+00 eV (magnitude)
Two d-pi orbitals, 75 deg, E_cyc: 0.0368 eV
Single p_z acceptor, E_cyc: 0.1434 eV
Parity sum for metal loop: 0.04257 1/eV
Chelate O...O distance: 2.76 angstrom
Pi overlaps O...O, C-C: 0.00100, 0.2132
Minimal-basis t_OO (far too small): 0.0118 eV; p15: 0.2000
Direct O...O E_cyc from this t_OO (far too small): 0.00471 eV
PPP inputs: U_O 15.0, U_C 11.0, a_O -5.0 eV
PPP bond orders: 0.7336 0.5715 0.5715 0.7336
PPP open-chain phase response: 3.0e-14 eV
PPP control, closure coupling 1 eV, E_cyc: 0.4012 eV
Anion start CO,CC,CC,CO (angstrom): 1.22 1.46 1.36 1.34
RHF/STO-3G relaxed (angstrom): 1.247 1.418 1.418 1.247
Extended anion O...O distance: 4.80 angstrom
Extended anion pi electrons: 6
RHF/6-31+G cost of 0.04 angstrom alternation: 0.1337 eV
Thermal energy at 450 K: 0.0388 eV
Open-chain pi gap: 3.090 eV
OK
```
